# Tetrahedral and octahedral d-orbital splittings in the angular overlap model

A volatile metal chloride or amide used in atomic layer deposition often reaches the surface as a molecule with four ligands around the metal. As it binds to the surface or to further ligands, the metal can become six-coordinate. Its d levels then change their spacing and their order, and with them the energy at which a d electron absorbs light. The question is how much of this change comes from the arrangement of the ligands alone, with each metal-ligand bond left as it was.

The angular overlap model answers it: the tetrahedral splitting has four ninths of the octahedral magnitude. This is a statement about a model with identical bonds. The later sections show what happens when its assumptions are relaxed.

## Assumptions and statement

Let $N$ identical ligands lie along unit vectors $\mathbf n$ from the metal.

1. The ligands act additively on the five d orbitals.
2. Each ligand is axially symmetric about its bond. It raises a d orbital of sigma, pi or delta symmetry about that bond by $e_\sigma$, $e_\pi$ or $e_\delta$. Both pi orbitals have the same $e_\pi$.
3. These three energies are the same in both geometries. In practice this requires the same ligand, metal charge state and bond length.
4. The d orbitals do not mix with metal s or p orbitals.

**Theorem.** Define $K=3e_\sigma-4e_\pi+e_\delta$. Then

$$\Delta_o\equiv E(e_g)-E(t_{2g})=K,\qquad \Delta_t\equiv E(t_2)-E(e)=\tfrac49K .$$

For $e_\delta=0$ the second result is

$$\Delta_t=\tfrac43e_\sigma-\tfrac{16}{9}e_\pi .$$

With the cube axes as coordinates, $e_g$ and $e$ both denote the pair $z^2,\,x^2-y^2$, while $t_{2g}$ and $t_2$ both denote $xy,\,xz,\,yz$. The two definitions subtract in opposite order. For $K>0$ the pair is therefore the upper set in the octahedron and the lower set in the tetrahedron.

## Lemma 1: the shift caused by one ligand

Write the angular part of a real d orbital as

$$\phi_Q(\hat{\mathbf r})=\sqrt{\tfrac{15}{8\pi}}\;\hat{\mathbf r}\cdot Q\hat{\mathbf r},$$

where $Q$ is a real, symmetric, traceless $3\times3$ matrix. The angular integral

$$\int \hat r_a\hat r_b\hat r_c\hat r_d\,d\Omega=\tfrac{4\pi}{15}(\delta_{ab}\delta_{cd}+\delta_{ac}\delta_{bd}+\delta_{ad}\delta_{bc})$$

gives the overlap of two such orbitals. The first term produces a product of traces, which vanishes. The other two each give $\mathrm{tr}(QQ')$, so

$$\langle\phi_Q|\phi_{Q'}\rangle=\tfrac{15}{8\pi}\cdot\tfrac{4\pi}{15}\cdot2\,\mathrm{tr}(QQ')=\mathrm{tr}(QQ').$$

An orthonormal d set thus has $\mathrm{tr}(Q_iQ_j)=\delta_{ij}$. The matrices used here are

$$Q_{z^2}=\frac{\mathrm{diag}(-1,-1,2)}{\sqrt6},\qquad Q_{x^2-y^2}=\frac{\mathrm{diag}(1,-1,0)}{\sqrt2},$$

and $Q_{xy}$, whose only nonzero elements are $(Q_{xy})_{12}=(Q_{xy})_{21}=1/\sqrt2$. The matrices for $xz$ and $yz$ follow by changing the axes.

**Lemma 1.** With $s_i=\mathbf n\cdot Q_i\mathbf n$, one ligand along $\mathbf n$ contributes

$$v_{ij}=e_\delta\delta_{ij}+2(e_\pi-e_\delta)(Q_i\mathbf n)\cdot(Q_j\mathbf n)+\tfrac12K\,s_is_j .$$

*Proof.* Let $\mathbf u$ and $\mathbf v$ complete $\mathbf n$ to an orthonormal frame. The sigma orbital of this bond has the matrix $(3\mathbf n\mathbf n^T-1)/\sqrt6$. Its overlap with orbital $i$ is

$$F_{\sigma i}=\frac{3s_i-\mathrm{tr}\,Q_i}{\sqrt6}=\sqrt{\tfrac32}\,s_i .$$

The pi orbital along $\mathbf u$ has the matrix $(\mathbf u\mathbf n^T+\mathbf n\mathbf u^T)/\sqrt2$, which gives $F_{ui}=\sqrt2\,\mathbf u\cdot Q_i\mathbf n$. The same holds for $\mathbf v$. Together $\mathbf u$ and $\mathbf v$ span the plane normal to $\mathbf n$, so the sum over both is the full scalar product less its part along $\mathbf n$:

$$\sum_{\mathbf w=\mathbf u,\mathbf v}F_{wi}F_{wj}=2\left[(Q_i\mathbf n)\cdot(Q_j\mathbf n)-s_is_j\right].$$

The sigma, pi and delta orbitals of the bond form a complete d set. The two delta orbitals therefore supply what is missing from $\delta_{ij}$:

$$\sum_\delta F_{\delta i}F_{\delta j}=\delta_{ij}-\tfrac32s_is_j-2(Q_i\mathbf n)\cdot(Q_j\mathbf n)+2s_is_j .$$

The last expression contains $+\tfrac12s_is_j$ in total. Multiply the three results by $e_\sigma$, $e_\pi$, $e_\delta$ and add. The coefficient of $s_is_j$ is $\tfrac32e_\sigma-2e_\pi+\tfrac12e_\delta=\tfrac12K$, and that of $(Q_i\mathbf n)\cdot(Q_j\mathbf n)$ is $2e_\pi-2e_\delta$. $\square$

## Lemma 2: what cubic symmetry removes

**Lemma 2.** If $\sum_{\mathbf n}n_an_b=(N/3)\delta_{ab}$, the complete ligand matrix is

$$V_{ij}=\tfrac N3(2e_\pi+e_\delta)\,\delta_{ij}+\tfrac12K\,M_{ij},\qquad M_{ij}=\sum_{\mathbf n}s_is_j .$$

*Proof.* Since $Q_i$ is symmetric, $(Q_i\mathbf n)\cdot(Q_j\mathbf n)=\mathbf n\cdot Q_iQ_j\mathbf n$. Its sum over ligands is $(N/3)\,\mathrm{tr}(Q_iQ_j)=(N/3)\delta_{ij}$. The common shift is then $Ne_\delta+\tfrac{2N}{3}(e_\pi-e_\delta)=\tfrac N3(2e_\pi+e_\delta)$. $\square$

All three ligand parameters enter the splitting through the single number $K$. The arrangement of the ligands enters through $M$. This separation is why the ratio of the two splittings does not depend on the parameters.

## Proof of the theorem

**Octahedron.** The ligands lie along $\pm x,\pm y,\pm z$, and $\sum n_an_b=2\delta_{ab}$, as Lemma 2 requires for $N=6$. For a ligand on axis $a$, $s_i$ is the diagonal element $(Q_i)_{aa}$. It vanishes for $xy$, $xz$ and $yz$. For the other two orbitals,

$$M_{z^2,z^2}=2\,\frac{1+1+4}{6}=2,\qquad M_{x^2-y^2,x^2-y^2}=2\,\frac{1+1}{2}=2,$$

and the cross element is $2(-1+1)/\sqrt{12}=0$. The common shift is $4e_\pi+2e_\delta$, hence

$$E(t_{2g})=4e_\pi+2e_\delta,\qquad E(e_g)=4e_\pi+2e_\delta+K=3e_\sigma+3e_\delta .$$

**Tetrahedron.** Write $\mathbf n=(\epsilon_x,\epsilon_y,\epsilon_z)/\sqrt3$ with signs $(+,+,+)$, $(+,-,-)$, $(-,+,-)$ and $(-,-,+)$. Each sign sums to zero over the four ligands, and so does each product of two different signs. Thus $\sum n_an_b=\tfrac43\delta_{ab}$, as required for $N=4$.

For the diagonal matrices $Q_{z^2}$ and $Q_{x^2-y^2}$, $s=\mathrm{tr}\,Q/3=0$. For $xy$,

$$s_{xy}=\sqrt2\,n_xn_y=\frac{\sqrt2}{3}\,\epsilon_x\epsilon_y=\frac{\sqrt2}{3}\,\epsilon_z ,$$

because $\epsilon_x\epsilon_y\epsilon_z=1$ at all four corners. Likewise $s_{xz}=\tfrac{\sqrt2}{3}\epsilon_y$ and $s_{yz}=\tfrac{\sqrt2}{3}\epsilon_x$. Each diagonal element of $M$ in this set is $4\cdot\tfrac29=\tfrac89$, and the off-diagonal elements vanish with the sums of sign products. The common shift is $\tfrac83e_\pi+\tfrac43e_\delta$, hence

$$E(e)=\tfrac83e_\pi+\tfrac43e_\delta,$$

$$E(t_2)=E(e)+\tfrac12\cdot\tfrac89K=\tfrac43e_\sigma+\tfrac89e_\pi+\tfrac{16}{9}e_\delta .$$

The splitting is $\tfrac49K$. $\square$

The result is not simply the ratio of ligand numbers, which would be $4/6$. In the tetrahedron the pair $z^2,\,x^2-y^2$ has no sigma overlap with any ligand. The other set does overlap, but each of its orbitals has only one third of full sigma character in each bond, since $F_\sigma^2=\tfrac32\cdot\tfrac29=\tfrac13$. Four such contributions give the coefficient $\tfrac43$.

**Remark on signs.** Take $e_\delta=0$ and $e_\sigma>0$. Pi-donor ligands have $e_\pi>0$ and lower both splittings, counted with their signs. At $e_\pi=\tfrac34e_\sigma$ both vanish, and beyond it both level orders reverse. Pi-acceptor ligands have $e_\pi<0$ and enlarge both splittings. With no pi interaction, $\Delta_t=\tfrac43e_\sigma$ and $\Delta_o=3e_\sigma$.

**Corollary: eight ligands on a cube.** Add to each tetrahedral ligand its partner at $-\mathbf n$. Since $s_i$ does not change under $\mathbf n\to-\mathbf n$, $M$ doubles. The splitting is $\tfrac89K$, with the level order of the tetrahedron.

## A numerical case

Take $e_\sigma=1.20$ eV, $e_\pi=0.30$ eV and $e_\delta=0$. These are round values in the rough regime of a tetrachloride with one d electron, such as VCl$_4$ vapour. They are neither fitted to that molecule nor computed for it. The octahedral levels are

$$E(e_g)=3(1.20)=3.60\ \text{eV},\qquad E(t_{2g})=4(0.30)=1.20\ \text{eV},$$

and the tetrahedral levels are

$$E(t_2)=\tfrac43(1.20)+\tfrac89(0.30)=1.867\ \text{eV},\qquad E(e)=\tfrac83(0.30)=0.800\ \text{eV}.$$

Thus $\Delta_o=2.40$ eV and $\Delta_t=1.067$ eV, with ratio $0.4444$. The tetrahedral gap corresponds to a wavelength of 1162 nm, in the near infrared.

## Finite covalency changes the ratio

The parameters can be traced to hopping between orbitals. Let each ligand have one sigma and two pi orbitals, all at energy $-D$ relative to the bare d shell. The basis is orthonormal, ligand-ligand hopping is neglected, and the hoppings to matching d orbitals are $t_\sigma$ and $t_\pi$. Collect the products $t_\lambda F_{\lambda i}$ for all ligands in a matrix $T$. If $\mathbf c$ and $\mathbf b$ are the d and ligand amplitudes,

$$E\mathbf c=T^T\mathbf b,\qquad (E+D)\mathbf b=T\mathbf c .$$

Eliminating $\mathbf b$ gives $E(E+D)\mathbf c=T^TT\mathbf c$. Define $e_\lambda=t_\lambda^2/D$. Then $T^TT=DV$, where $V$ is the angular overlap matrix with $e_\delta=0$. For a level $\varepsilon$ of $V$,

$$E(E+D)=D\varepsilon,\qquad E=\tfrac12\left[-D+\sqrt{D^2+4D\varepsilon}\right]=\varepsilon-\frac{\varepsilon^2}{D}+\cdots$$

The upper root is the d-derived level. The angular overlap model is the limit $\varepsilon\ll D$.

Now subtract the equations for two levels of one complex:

$$E_1-E_2=\frac{D(\varepsilon_1-\varepsilon_2)}{D+E_1+E_2}.$$

Dividing the tetrahedral result by the octahedral one gives

$$\frac{\Delta_t'}{\Delta_o'}=\frac49\;\frac{D+E(e_g)+E(t_{2g})}{D+E(t_2)+E(e)} ,$$

where primes mark the cluster splittings and the energies on the right are cluster levels.

For a rough gap $D=4.0$ eV, the example's parameters correspond to $t_\sigma=\sqrt{1.20\times4.0}=2.191$ eV and $t_\pi=\sqrt{0.30\times4.0}=1.095$ eV. The levels become 2.290 and 0.967 eV in the octahedron, and 1.386 and 0.683 eV in the tetrahedron. Hence $\Delta_o'=1.323$ eV and $\Delta_t'=0.703$ eV, with ratio

$$\frac49\cdot\frac{4.0+2.290+0.967}{4.0+1.386+0.683}=0.531 .$$

Both splittings shrink, the octahedral one by the larger fraction because its levels lie higher. The comparison uses the same $D$ in both geometries; at fixed hoppings, an octahedral $D$ of 3 or 5 eV would give a ratio of 0.49 or 0.58. The rise above $4/9$ is a property of this cluster, which has no ligand-ligand hopping and no metal p, and need not occur in real chlorides. No common set of angular overlap parameters can reproduce both cluster splittings, since any such set gives $4/9$.

## Metal p orbitals act differently in the two geometries

In the octahedron each ligand has a partner at $-\mathbf n$. The d orbitals are even under inversion and the p orbitals odd, so they cannot mix. The tetrahedron has no inversion centre.

Consider the path from $xy$ through the ligands to metal $p_z$. Along a bond, $p_z$ has sigma amplitude $n_z$ and pi amplitudes $u_z,v_z$. Let the metal p and d orbitals have the same hoppings, including their signs. For sigma, each ligand gives $F_\sigma n_z=(\epsilon_z/\sqrt3)(\epsilon_z/\sqrt3)=\tfrac13$. For pi, it gives

$$\sqrt2\left[(Q_{xy}\mathbf n)_z-s_{xy}n_z\right]=-\sqrt2\cdot\frac{\sqrt2}{3}\epsilon_z\cdot\frac{\epsilon_z}{\sqrt3}=-\frac{2}{3\sqrt3},$$

because $Q_{xy}\mathbf n$ has no $z$ component. The four ligands together give

$$\tfrac43t_\sigma^2-\tfrac{8}{3\sqrt3}t_\pi^2 .$$

The sigma and pi paths partly cancel for these signs, but the sum is not zero in the example.

With metal p placed 10.0 eV above d, numerical diagonalization of the cluster lowers $t_2$ by 0.055 eV and leaves $e$ unchanged. The $t_2$ states acquire 0.53 percent metal p weight. The tetrahedral splitting falls to 0.648 eV, and the ratio to 0.490. This correction opposes that of finite covalency here. Its size depends strongly on the assumed p energy and hoppings: with p hoppings of 3.66 and 1.04 eV, $t_2$ falls by 0.18 eV and the ratio drops to 0.39, below $4/9$.

## Unequal bonds and lower symmetry

**Bond length.** The bonds may be shorter with four ligands than with six. Suppose, as a rough law, that $e_\sigma$ and $e_\pi$ both vary as $r^{-7}$. For assumed lengths of 2.15 angstrom in the tetrahedron and 2.30 angstrom in the octahedron, the parameters differ by the factor $(2.30/2.15)^7=1.603$. Within the angular overlap model the splitting ratio becomes $\tfrac49\times1.603=0.71$. The size of this change rests on the exponent: an $r^{-5}$ law gives 0.62 and an $r^{-3.5}$ law 0.56. In the cluster above, parameters that vary as $r^{-7}$ give an octahedral splitting that falls only as about $r^{-4.8}$.

**Unequal pi planes.** A planar amide nitrogen has one pi lone pair, so its two pi directions are not equivalent. As an extreme case, keep $e_\sigma$ and the mean $e_\pi$ fixed, but give the pi direction perpendicular to $z$ the value $2e_\pi=0.60$ eV and the other direction zero. At the corner $(1,1,1)/\sqrt3$ the active direction is $\mathbf h=(-1,1,0)/\sqrt2$. The weights $2(\mathbf h\cdot Q\mathbf n)^2$ are $0$ for $z^2$, $\tfrac23$ for $x^2-y^2$, $0$ for $xy$, and $\tfrac16$ for each of $xz$ and $yz$. The other corners give the same weights, while the off-diagonal elements change sign between corners and cancel in the sum. Four ligands therefore produce

- $z^2$: 0 eV, and $x^2-y^2$: $4\cdot\tfrac23(0.60)=1.60$ eV;
- $xy$: $\tfrac43(1.20)=1.60$ eV, and $xz,yz$: $1.60+4\cdot\tfrac16(0.60)=2.00$ eV.

There is no longer a single gap, and $x^2-y^2$ coincides with $xy$ for these values. The averages of the two sets still differ by 1.067 eV. The reason is the threefold axis along each bond. The pi weights summed over one set form a symmetric $2\times2$ matrix that is unchanged by a rotation through 120 degrees, and such a matrix is a multiple of the identity. Each pi direction then carries the same summed weight, so only the mean $e_\pi$ matters for the averages of the diagonal elements. These are the level averages when the two sets do not mix, as here; for a general orientation of the pi planes the sets mix and the level averages move apart.

**Flattening.** Turn all four bonds away from the $z$ axis by 2.0 degrees, at fixed parameters. Now $\sum n_an_b$ is no longer isotropic and Lemma 2 fails, though Lemma 1 still applies. It places $x^2-y^2$ above $z^2$ by 0.070 eV and $xy$ above $xz$ by 0.222 eV. A small change of angle thus splits the upper set by about a fifth of $\Delta_t$.

## Reading the result for a precursor

For VCl$_4$, a d–d absorption near 1 eV is the right rough size. The parameters were chosen with this regime in view, so the agreement is no evidence for the model. TiCl$_4$ has no d electron in its ground configuration; there the splitting concerns empty levels and not a d–d absorption.

Spin-orbit coupling with a rough constant of 0.030 eV splits the tetrahedral $t_2$ set by 0.044 eV, found by diagonalization. This is about 4 percent of $\Delta_t$. At an assumed source temperature of 400 K, $k_BT=0.0345$ eV. For one electron in two lower and three upper orbitals, with equal spin degeneracy, the upper population is

$$\frac{3e^{-\Delta_t/k_BT}}{2+3e^{-\Delta_t/k_BT}}=5.5\times10^{-14}.$$

Thermal occupation of $t_2$ is negligible for this gap.

In the estimates above, made for a 3d metal, bond length and covalency change the splittings much more than spin-orbit coupling does. For a 5d metal, with a constant near 0.3 eV, the spin-orbit splitting of $t_2$ is about 0.3 eV and is no longer small. Within the angular overlap model and the rough $r^{-7}$ law, longer bonds in the six-coordinate species would reduce the factor $9/4$ to $1/0.71$, or about 1.4. This value is not a rule for real precursors. The corrections have opposite signs: metal p mixing lowers the tetrahedral gap and pushes the factor up. A rough local-density estimate in a small basis, for the empty d levels of TiCl$_4$ and TiCl$_6^{2-}$ at the same two bond lengths, gives a factor near 2.5. A surface species also carries mixed ligands, which breaks assumption 3. The cluster estimates omit ligand-ligand hopping, electron repulsion and the coupling of electrons to vibrations, so they indicate sizes and do not predict a spectrum. Within the angular overlap model, the factor $4/9$ describes the change of geometry at fixed bonds. A comparison of real complexes also contains covalency beyond that model and the change of the bonds themselves.
